# Classical Capture Barrier of Equal-Curvature Harmonic Oxide Traps: a numerical check

```python
# Result under test: two harmonic states with equal stiffness cross at a lowest
# energy B = (lam + dE)^2 / (4 lam) above the initial minimum.
# lam: relaxation energy of the final state at the initial geometry (eV)
# dE:  final minimum minus initial minimum (eV), positive uphill
# Initial state: empty trap + band-edge electron; final state: occupied trap.
# Energies are in eV, kT is the thermal energy, hw an effective phonon energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

K_B = const.k / const.e


def barrier(lam, dE):
    return (lam + dE)**2 / (4 * lam)


def classical_density(lam, dE, kT):
    return np.exp(-barrier(lam, dE) / kT) / np.sqrt(4 * np.pi * lam * kT)


def crossing(lam, dE, stiffness_ratio=1.0):
    """Root of the gap in one mode; ratio = initial / final stiffness."""
    d = np.sqrt(2 * lam)
    v_i = lambda q: 0.5 * stiffness_ratio * q**2
    v_f = lambda q: 0.5 * (q - d)**2 + dE
    q = brentq(lambda y: v_f(y) - v_i(y), 0, d, xtol=1e-13)
    return q / d, v_i(q), v_f(q) - dE


def oscillator_functions(count, x):
    psi = np.zeros((count, len(x)))
    psi[0] = np.pi**-0.25 * np.exp(-x**2 / 2)
    psi[1] = np.sqrt(2) * x * psi[0]
    for n in range(1, count - 1):
        psi[n + 1] = (np.sqrt(2 / (n + 1)) * x * psi[n]
                      - np.sqrt(n / (n + 1)) * psi[n - 1])
    return psi


def quantum_density(lam, dE, hw, kT, levels):
    """Thermal sum of squared overlaps at energy conservation, per eV."""
    p = int(round(-dE / hw))
    assert abs(p * hw + dE) < 1e-10
    d = np.sqrt(2 * lam / hw)
    count = levels + abs(p) + 1
    edge = np.sqrt(2 * count) + 6
    x = np.arange(-edge, d + edge, 0.04)
    initial = oscillator_functions(count, x)
    final = oscillator_functions(count, x - d)
    m = np.arange(max(0, -p), levels)
    overlap = np.sum(initial[m] * final[m + p], axis=1) * 0.04
    weight = (1 - np.exp(-hw / kT)) * np.exp(-m * hw / kT)
    return np.sum(weight * overlap**2) / hw


# Test 1: lowest crossing in three coupled modes, by constrained minimization
rng = np.random.default_rng(4)
a = rng.normal(size=(3, 3))
K = a @ a.T + np.eye(3)
shift = rng.normal(size=3)
shift *= np.sqrt(2 * 1.6 / (shift @ K @ shift))
worst = 0.0
for test_dE in (-2.4, -0.7, 0.0, 0.35, 2.4):
    Vi = lambda q: 0.5 * q @ K @ q
    Vf = lambda q: 0.5 * (q - shift) @ K @ (q - shift) + test_dE
    lam_test = Vf(np.zeros(3)) - Vf(shift)
    start = 0.3 * shift + np.array([0.1, -0.2, 0.15])
    found = minimize(Vi, start, method="SLSQP",
                     constraints={"type": "eq", "fun": lambda q: Vf(q) - Vi(q)},
                     options={"ftol": 1e-13, "maxiter": 500})
    assert abs(Vf(found.x) - Vi(found.x)) < 1e-6
    worst = max(worst, abs(found.fun - barrier(lam_test, test_dE)))
assert worst < 1e-5

# Test 2: crossing position, emission barrier and shape of the lower surface
for test_dE in (-0.8, -0.05, 0.35, 0.9):
    s, up, back = crossing(1.6, test_dE)
    assert abs(s - (1.6 + test_dE) / 3.2) < 1e-10
    assert abs(up - barrier(1.6, test_dE)) < 1e-10
    assert abs(back - (1.6 - test_dE)**2 / 6.4) < 1e-10
q = np.linspace(0, np.sqrt(3.2), 200001)
lower_top = lambda e: np.max(np.minimum(q**2 / 2, (q - q[-1])**2 / 2 + e))
assert abs(lower_top(-0.7) - barrier(1.6, -0.7)) < 2e-5
assert lower_top(-2.4) < 0 < barrier(1.6, -2.4)

# Test 3: cheapest carrier energy in the band, by a direct scan
eps_scan = np.linspace(0, 4, 400001)
for test_dE in (-2.4, -0.05, 1.2, 2.0, 2.8):
    cheapest = np.min(eps_scan + barrier(1.6, test_dE - eps_scan))
    expected = barrier(1.6, test_dE) if test_dE <= 1.6 else test_dE
    assert abs(cheapest - expected) < 1e-8

# Example: rough parameters for an SiO2 electron trap beside monolayer MoS2
lam, dE0, field, depth = 1.6, 0.35, 4.0, 1.0       # eV, eV, MV/cm, nm
T, T_hot, hw = 300.0, 400.0, 0.05                  # K, K, eV
mass_channel, valleys, eps_oxide = 0.5, 2, 3.9
mass_oxide, offset, breakdown = 0.4, 3.3, 10.0     # m0, eV, MV/cm
gap_width, coupling_prefactor = 0.1, 1.0            # nm, eV
kT, kT_hot = K_B * T, K_B * T_hot
drop = field * 1e8 * depth * 1e-9
dE = dE0 - drop
B0, B = barrier(lam, dE0), barrier(lam, dE)
s0, s = crossing(lam, dE0)[0], crossing(lam, dE)[0]
emission0, emission = crossing(lam, dE0)[2], crossing(lam, dE)[2]
linear_fall, remainder = s0 * drop, drop**2 / (4 * lam)
assert abs((B0 - B) - (linear_fall - remainder)) < 1e-10

# Test 4: thermal density of zero gap from a two-mode Boltzmann integral
stiff = np.array([1.0, 2.5])
d2 = np.sqrt(2 * lam * np.array([0.6, 0.4]) / stiff)
u = np.linspace(-10, 10, 2001)
x1 = (u * np.sqrt(kT / stiff[0]))[:, None]
x2 = (u * np.sqrt(kT / stiff[1]))[None, :]
Vi2 = 0.5 * stiff[0] * x1**2 + 0.5 * stiff[1] * x2**2
Vf2 = 0.5 * stiff[0] * (x1 - d2[0])**2 + 0.5 * stiff[1] * (x2 - d2[1])**2 + dE
boltz = np.exp(-Vi2 / kT)
width = 0.003
window = np.exp(-(Vf2 - Vi2)**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
density_quadrature = np.sum(boltz * window) / np.sum(boltz)
density = classical_density(lam, dE, kT)
# the finite window raises the density by about 0.2 percent
assert abs(density_quadrature / density - 1) < 5e-3

# Test 5: quantum sums approach the classical law quadratically in hw
log25 = np.log(quantum_density(lam, dE, 0.025, kT, 100) / density)
log12 = np.log(quantum_density(lam, dE, 0.0125, kT, 160) / density)
assert 0 < log12 < 0.12 and 3.5 < log25 / log12 < 4.5

# Neglected nuclear tunnelling, with a cutoff test
quantum = quantum_density(lam, dE, hw, kT, 70)
cutoff_shift = abs(quantum_density(lam, dE, hw, kT, 100) / quantum - 1)
assert cutoff_shift < 1e-6
inverse_step = (1 / T - 1 / T_hot) / K_B
Ea_classical = np.log(classical_density(lam, dE, kT_hot) / density) / inverse_step
Ea_quantum = np.log(quantum_density(lam, dE, hw, kT_hot, 100)
                    / quantum) / inverse_step

# Neglected curvature difference (lam and dE held fixed)
B_soft, B_stiff = crossing(lam, dE, 0.8)[1], crossing(lam, dE, 1.2)[1]

# Neglected carrier-energy spread and degeneracy
n_sheet = eps_oxide * const.epsilon_0 * field * 1e8 / const.e
dos = valleys * mass_channel * const.m_e / (np.pi * const.hbar**2) * const.e
fermi = kT * np.log(np.expm1(n_sheet / (dos * kT)))
occupation = lambda e: 1 / (np.exp((e - fermi) / kT) + 1)
n_check = dos * quad(occupation, 0, 1.0, epsabs=1e-12)[0]
assert abs(n_check / n_sheet - 1) < 1e-6


def band_factor(weight):
    gain = lambda e: np.exp((B - barrier(lam, dE - e)) / kT)
    top = quad(lambda e: weight(e) * gain(e), 0, 1.0, epsabs=1e-12)[0]
    return top / quad(weight, 0, 1.0, epsabs=1e-12)[0]


spread_boltzmann = band_factor(lambda e: np.exp(-e / kT))
spread_fermi = band_factor(occupation)


# Neglected electronic tunnelling prefactor and weak-coupling scale
def tunnelling(F):
    kappa = lambda z: np.sqrt(2 * mass_oxide * const.m_e * const.e
                              * (offset - 0.1 * F * z)) / const.hbar * 1e-9
    return np.exp(-2 * quad(kappa, 0, depth)[0])


tunnel0, tunnelF = tunnelling(0.0), tunnelling(field)
coupling = coupling_prefactor * np.sqrt(tunnelF)

# Neglected low-permittivity gap between channel and oxide
gap_drop = eps_oxide * field * 0.1 * gap_width
B_gap = barrier(lam, dE - gap_drop)

print(f"relaxation energy: {lam:.2f} eV")
print(f"reaction energy without field: {dE0:.3f} eV")
print(f"oxide field: {field:.1f} MV/cm; trap depth: {depth:.1f} nm")
print(f"field shift of trap level: {drop:.3f} eV")
print(f"reaction energy with field: {dE:.3f} eV")
print(f"temperature: {T:.0f} K; thermal energy: {kT:.5f} eV")
print(f"crossing position q*/d without field: {s0:.4f}")
print(f"crossing position q*/d with field: {s:.4f}")
print(f"capture barrier without field: {B0:.4f} eV")
print(f"capture barrier with field: {B:.4f} eV = {B*const.e*1e20:.3f} e-20 J")
print(f"emission barrier without field: {emission0:.4f} eV")
print(f"emission barrier with field: {emission:.4f} eV")
print(f"barrier fall, total: {B0-B:.4f} eV")
print(f"barrier fall, linear part: {linear_fall:.4f} eV")
print(f"barrier fall, quadratic correction: {remainder:.4f} eV")
print(f"capture rate gain per electron from barrier: {np.exp((B0-B)/kT):.3e}")
print(f"largest error, three-mode minimization: {worst:.1e} eV")
print(f"gap density, formula: {density:.4e} per eV")
print(f"gap density, quadrature: {density_quadrature:.4e} per eV")
print(f"lower-surface top at dE=-2.4 eV: {lower_top(-2.4):.3f} eV")
print(f"crossing barrier at dE=-2.4 eV: {barrier(lam,-2.4):.3f} eV")
print(f"crossing barrier at dE=+2.4 eV: {barrier(lam,2.4):.3f} eV")
print(f"cheapest total activation at dE=+2.4 eV: "
      f"{np.min(eps_scan + barrier(lam, 2.4-eps_scan)):.3f} eV")
print(f"log quantum/classical, 25 meV phonon: {log25:.4f}")
print(f"log quantum/classical, 12.5 meV phonon: {log12:.4f}")
print(f"effective phonon energy: {hw*1000:.0f} meV; lam/hw: {lam/hw:.0f}")
print(f"quantum/classical rate at {T:.0f} K: {quantum/density:.3f}")
print(f"relative shift, 70 to 100 phonon levels: {cutoff_shift:.1e}")
print(f"apparent activation {T:.0f}-{T_hot:.0f} K, classical: {Ea_classical:.4f} eV")
print(f"apparent activation {T:.0f}-{T_hot:.0f} K, quantum: {Ea_quantum:.4f} eV")
print(f"barrier, initial stiffness 0.8 of final: {B_soft:.4f} eV")
print(f"barrier, initial stiffness 1.2 of final: {B_stiff:.4f} eV")
print(f"rate factor, stiffness ratio 0.8: {np.exp((B-B_soft)/kT):.2f}")
print(f"rate factor, stiffness ratio 1.2: {np.exp((B-B_stiff)/kT):.3f}")
print(f"channel mass: {mass_channel:.1f} m0; valleys: {valleys}")
print(f"oxide relative permittivity: {eps_oxide:.1f}")
print(f"channel density: {n_sheet*1e-4:.2e} cm^-2")
print(f"Fermi level above band edge: {fermi*1000:.1f} meV")
print(f"carrier-spread rate factor, Boltzmann: {spread_boltzmann:.2f}")
print(f"carrier-spread rate factor, Fermi: {spread_fermi:.2f}")
print(f"oxide mass: {mass_oxide:.1f} m0; band offset: {offset:.1f} eV")
print(f"electron tunnelling factor, no field: {tunnel0:.2e}")
print(f"electron tunnelling factor, with field: {tunnelF:.2e}")
print(f"field gain of tunnelling factor: {tunnelF/tunnel0:.2f}")
print(f"coupling prefactor: {coupling_prefactor:.1f} eV")
print(f"rough coupling scale: {coupling*1000:.1f} meV")
print(f"effective low-permittivity gap: {gap_width:.1f} nm")
print(f"extra level shift from gap: {gap_drop:.3f} eV")
print(f"capture barrier including gap: {B_gap:.4f} eV")
print(f"Boltzmann factor from gap, without its tunnelling loss: {np.exp((B-B_gap)/kT):.1f}")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"field / breakdown field: {field/breakdown:.2f}")
print("checks complete")
```

Running it gives:

```
relaxation energy: 1.60 eV
reaction energy without field: 0.350 eV
oxide field: 4.0 MV/cm; trap depth: 1.0 nm
field shift of trap level: 0.400 eV
reaction energy with field: -0.050 eV
temperature: 300 K; thermal energy: 0.02585 eV
crossing position q*/d without field: 0.6094
crossing position q*/d with field: 0.4844
capture barrier without field: 0.5941 eV
capture barrier with field: 0.3754 eV = 6.014 e-20 J
emission barrier without field: 0.2441 eV
emission barrier with field: 0.4254 eV
barrier fall, total: 0.2188 eV
barrier fall, linear part: 0.2438 eV
barrier fall, quadratic correction: 0.0250 eV
capture rate gain per electron from barrier: 4.730e+03
largest error, three-mode minimization: 4.2e-14 eV
gap density, formula: 6.8518e-07 per eV
gap density, quadrature: 6.8622e-07 per eV
lower-surface top at dE=-2.4 eV: -0.800 eV
crossing barrier at dE=-2.4 eV: 0.100 eV
crossing barrier at dE=+2.4 eV: 2.500 eV
cheapest total activation at dE=+2.4 eV: 2.400 eV
log quantum/classical, 25 meV phonon: 0.3142
log quantum/classical, 12.5 meV phonon: 0.0799
effective phonon energy: 50 meV; lam/hw: 32
quantum/classical rate at 300 K: 3.255
relative shift, 70 to 100 phonon levels: 2.2e-16
apparent activation 300-400 K, classical: 0.3605 eV
apparent activation 300-400 K, quantum: 0.2931 eV
barrier, initial stiffness 0.8 of final: 0.3335 eV
barrier, initial stiffness 1.2 of final: 0.4115 eV
rate factor, stiffness ratio 0.8: 5.06
rate factor, stiffness ratio 1.2: 0.248
channel mass: 0.5 m0; valleys: 2
oxide relative permittivity: 3.9
channel density: 8.62e+12 cm^-2
Fermi level above band edge: 5.2 meV
carrier-spread rate factor, Boltzmann: 1.89
carrier-spread rate factor, Fermi: 2.15
oxide mass: 0.4 m0; band offset: 3.3 eV
electron tunnelling factor, no field: 7.72e-06
electron tunnelling factor, with field: 1.11e-05
field gain of tunnelling factor: 1.44
coupling prefactor: 1.0 eV
rough coupling scale: 3.3 meV
effective low-permittivity gap: 0.1 nm
extra level shift from gap: 0.156 eV
capture barrier including gap: 0.3036 eV
Boltzmann factor from gap, without its tunnelling loss: 16.1
rough breakdown field: 10 MV/cm
field / breakdown field: 0.40
checks complete
```
